# Decay of the Depolarizing Field in a Short-Circuited Leaky Ferroelectric: a program that tests the result

```python
"""
Decay of the depolarizing field in a short-circuited two-layer capacitor.
Result under test, for fixed polarization P and a perfect insulator:
    E_f(t) = E_f(0) exp(-t/tau)
    tau = (eps_f + eps_i*d_f/d_i)/sigma
E_f: field in the ferroelectric; eps_f, eps_i: absolute permittivities;
d_f, d_i: thicknesses; sigma: conductivity of the ferroelectric.
Positive direction: from the ferroelectric to the insulator.
The independent calculation divides both layers into cells, obtains the
fields from Gauss's law and the voltage constraint, and moves free charge
between cells by the continuity equation. All calculations use SI units.
"""
import numpy as np
from scipy.linalg import expm
from scipy.integrate import simpson
from scipy.constants import epsilon_0, e, k, hbar, m_e


class LayerStack:
    """Free charges sit on the internal boundaries of a stack of cells."""

    def __init__(self, d_f, d_i, eps_f, eps_i, sigma_f, sigma_i=0.0,
                 polarization=0.0, voltage=0.0, n_f=7, n_i=4):
        weights_f = np.linspace(1.0, 2.0, n_f)
        weights_i = np.linspace(2.0, 1.0, n_i)
        self.width = np.r_[d_f * weights_f / weights_f.sum(),
                           d_i * weights_i / weights_i.sum()]
        self.eps = np.r_[np.full(n_f, eps_f), np.full(n_i, eps_i)]
        self.sigma = np.r_[np.full(n_f, sigma_f), np.full(n_i, sigma_i)]
        self.pol = np.r_[np.ones(n_f) * polarization, np.zeros(n_i)]
        self.voltage = voltage
        self.n_f = n_f
        self.n_nodes = n_f + n_i - 1
        self.offset = self.charge_rate(np.zeros(self.n_nodes))
        self.matrix = np.column_stack(
            [self.charge_rate(unit) - self.offset
             for unit in np.eye(self.n_nodes)])

    def fields(self, charge):
        relative_d = np.r_[0.0, np.cumsum(charge)]
        partial = (relative_d - self.pol) / self.eps
        first_d = ((self.voltage - np.sum(self.width * partial))
                   / np.sum(self.width / self.eps))
        return partial + first_d / self.eps

    def charge_rate(self, charge):
        current = self.sigma * self.fields(charge)
        return current[:-1] - current[1:]

    def evolve(self, charge, time):
        n = self.n_nodes
        generator = np.zeros((n + 1, n + 1))
        generator[:n, :n] = self.matrix
        generator[:n, n] = self.offset
        return (expm(generator * time) @ np.r_[charge, 1.0])[:n]

    def mean_ferro_field(self, charge):
        width = self.width[:self.n_f]
        return np.sum(width * self.fields(charge)[:self.n_f]) / width.sum()

    def field_energy(self, charge):
        return 0.5 * np.sum(self.eps * self.fields(charge)**2 * self.width)

    def joule_power(self, charge):
        return np.sum(self.sigma * self.fields(charge)**2 * self.width)


def total_permittivity(d_f, d_i, eps_f, eps_i):
    return eps_f + eps_i * d_f / d_i


# Test stack in which both permittivity terms matter.
test_geometry = dict(d_f=300e-9, d_i=100e-9,
                     eps_f=12 * epsilon_0, eps_i=5 * epsilon_0)
test_sigma, test_p = 2e-11, 0.01
test_c = total_permittivity(**test_geometry)
test_tau = test_c / test_sigma
stack = LayerStack(**test_geometry, sigma_f=test_sigma, polarization=test_p)
zero = np.zeros(stack.n_nodes)
initial_field = stack.mean_ferro_field(zero)
assert np.isclose(initial_field, -test_p / test_c, rtol=1e-10)
history_error = 0.0
for multiple in (0.2, 1.0, 3.0):
    charge = stack.evolve(zero, multiple * test_tau)
    simulated = stack.mean_ferro_field(charge)
    expected = initial_field * np.exp(-multiple)
    history_error = max(history_error, abs(simulated / expected - 1))
    assert np.max(np.abs(charge[:stack.n_f - 1])) < 1e-9 * test_p
assert history_error < 1e-8

# Relaxation spectrum: interface mode, bulk modes, immobile insulator charge.
rates = np.sort(-np.linalg.eigvals(stack.matrix).real)
bulk_rate = test_sigma / test_geometry["eps_f"]
expected_rates = np.sort(np.r_[np.zeros(3), 1 / test_tau,
                               np.full(stack.n_f - 1, bulk_rate)])
assert np.allclose(rates, expected_rates, rtol=1e-6, atol=1e-8 * bulk_rate)

# Final state: complete screening at the interface and no remaining field.
final_charge = stack.evolve(zero, 35 * test_tau)
assert np.isclose(final_charge[stack.n_f - 1], -test_p, rtol=1e-8)
assert np.max(np.abs(stack.fields(final_charge))) < 1e-7 * abs(initial_field)

# Joule heat by time quadrature against the initial stored field energy.
times = np.linspace(0, 16 * test_tau, 321)
powers = [stack.joule_power(stack.evolve(zero, time)) for time in times]
heat = simpson(powers, x=times)
stored = stack.field_energy(zero)
assert np.isclose(heat, stored, rtol=1e-4)  # finite time step
assert np.isclose(stored, test_geometry["d_f"] * test_p**2 / (2 * test_c),
                  rtol=1e-10)

# Bulk charge and nonuniform fixed polarization leave the mean decay intact.
rng = np.random.default_rng(4)
uneven = LayerStack(**test_geometry, sigma_f=test_sigma,
                    polarization=test_p * rng.uniform(0.5, 1.5, 7))
bulk_charge = 0.1 * test_p * rng.normal(size=uneven.n_nodes)
start = uneven.mean_ferro_field(bulk_charge)
later = uneven.mean_ferro_field(uneven.evolve(bulk_charge, test_tau))
assert abs(later - start * np.exp(-1)) < 1e-8 * test_p / test_c

# Constant bias changes the initial field, not the decay time.
bias = 0.4
biased = LayerStack(**test_geometry, sigma_f=test_sigma,
                    polarization=test_p, voltage=bias)
start = biased.mean_ferro_field(zero)
later = biased.mean_ferro_field(biased.evolve(zero, test_tau))
predicted = (test_geometry["eps_i"] * bias / test_geometry["d_i"]
             - test_p) / test_c
assert np.isclose(start, predicted, rtol=1e-10)
assert np.isclose(later / start, np.exp(-1), rtol=1e-8)

# Leakage through the insulator shortens the decay.
leak_sigma = 0.05 * test_sigma
leaky = LayerStack(**test_geometry, sigma_f=test_sigma,
                   sigma_i=leak_sigma, polarization=test_p)
leak_tau = test_c / (test_sigma + leak_sigma * test_geometry["d_f"]
                     / test_geometry["d_i"])
ratio = (leaky.mean_ferro_field(leaky.evolve(zero, leak_tau))
         / leaky.mean_ferro_field(zero))
assert np.isclose(ratio, np.exp(-1), rtol=1e-8)

# Rough round inputs for a gadolinium molybdate plate with a SiO2 film.
d_f, d_i = 200e-6, 200e-9
rel_f, rel_i = 10.0, 3.9
eps_f, eps_i = rel_f * epsilon_0, rel_i * epsilon_0
p, sigma, temperature = 2e-3, 1e-12, 300.0
c = total_permittivity(d_f, d_i, eps_f, eps_i)
tau = c / sigma
plate = LayerStack(d_f, d_i, eps_f, eps_i, sigma, polarization=p)
plate_fields = plate.fields(zero)
e_f, e_i = plate_fields[0], plate_fields[-1]
assert np.isclose(e_f, -p / c, rtol=1e-8)

print("INPUTS (rough material values)")
print(f"Polarization: {p * 100:.2f} uC/cm2")
print(f"Relative permittivities, ferroelectric / insulator: {rel_f:.1f} / {rel_i:.1f}")
print(f"Ferroelectric thickness: {d_f * 1e6:.0f} um")
print(f"Insulator thickness: {d_i * 1e9:.0f} nm")
print(f"Ferroelectric conductivity: {sigma / 100:.1e} S/cm")
print(f"Temperature: {temperature:.0f} K")
print("RESULTS")
print(f"Thickness ratio d_f/d_i: {d_f / d_i:.0f}")
print(f"Relative value of eps_f + eps_i*d_f/d_i: {c / epsilon_0:.1f}")
print(f"Same sum, absolute: {c:.4e} F/m")
print(f"Initial ferroelectric field: {e_f / 1e5:.4f} kV/cm")
print(f"Initial insulator field: {e_i / 1e8:.4f} MV/cm")
print(f"Initial insulator voltage: {e_i * d_i:.3f} V")
print(f"Initial outer-electrode charge magnitude: {eps_i * e_i * 100:.4f} uC/cm2")
print(f"Decay time: {tau:.4e} s = {tau / 3600:.3f} h")
print(f"Bulk relaxation time eps_f/sigma: {eps_f / sigma:.2f} s")
print(f"Time to 1 percent of initial field: {tau * np.log(100) / 3600:.2f} h")
print(f"Initial stored energy: {plate.field_energy(zero) * 100:.4f} uJ/cm2")
for multiple in (1, 3):
    charge = plate.evolve(zero, multiple * tau)
    simulated = plate.mean_ferro_field(charge)
    assert np.isclose(simulated, e_f * np.exp(-multiple), rtol=1e-6)
    print(f"Cell-model field at {multiple} tau: {simulated / 1e5:.4f} kV/cm")
    print(f"  interface charge: {charge[plate.n_f - 1] * 100:.4f} uC/cm2")
for other_d in (100e-9, 400e-9):
    other = LayerStack(d_f, other_d, eps_f, eps_i, sigma, polarization=p)
    other_tau = total_permittivity(d_f, other_d, eps_f, eps_i) / sigma
    other_e = other.mean_ferro_field(zero)
    other_end = other.mean_ferro_field(other.evolve(zero, other_tau))
    assert np.isclose(other_end / other_e, np.exp(-1), rtol=1e-6)
    assert np.isclose(other_e * other_tau, -p / sigma, rtol=1e-7)
    print(f"Insulator {other_d * 1e9:.0f} nm: field {other_e / 1e5:.4f} kV/cm, "
          f"tau {other_tau / 3600:.3f} h")
print(f"Largest relative error in test history: {history_error:.1e}")

# Rough scales for effects outside the ideal model.
# The mobile-density bound is necessary, not sufficient. If the interface charge
# forms by depletion, the density of uncovered fixed charge must also be well
# above about 1.2e16 cm^-3; otherwise the current stops with much of the
# insulator voltage left.
# The interface-charge width holds for accumulated carriers near full screening;
# earlier in the decay the layer is far wider.
coercive, breakdown = 3e5, 1e9
sigma_i = 1e-17
barrier, oxide_mass = 3.0 * e, 0.4 * m_e
built_in, metal_length = 1.0, 0.05e-9
activation, pyro = 1.0 * e, 1e-6
tau_leaky = c / (sigma + sigma_i * d_f / d_i)
tunnel_exponent = (4 * np.sqrt(2 * oxide_mass) * barrier**1.5
                   / (3 * e * hbar * abs(e_i)))
charge_width = 2 * eps_f * k * temperature / (e * p)
equivalent_width = charge_width * eps_i / eps_f
sigma_rise = np.exp(activation / k * (1 / temperature
                                      - 1 / (temperature + 1))) - 1
mobile_density = eps_f * abs(e_f) / (e * d_f)
mobility_limit = sigma / (e * mobile_density)
print("NEGLECTED EFFECTS (rough scales)")
print(f"Coercive field: {coercive / 1e5:.0f} kV/cm; initial-field ratio: {abs(e_f) / coercive:.3f}")
print(f"Breakdown field: {breakdown / 1e8:.0f} MV/cm; initial-field ratio: {e_i / breakdown:.3f}")
print(f"Insulator conductivity: {sigma_i / 100:.1e} S/cm; tau change: {100 * (tau_leaky / tau - 1):.2f} %")
print(f"Tunnel barrier: {barrier / e:.1f} eV; mass: {oxide_mass / m_e:.1f} m_e")
print(f"Fowler-Nordheim exponent: -{tunnel_exponent:.0f}")
print(f"Built-in voltage: {built_in:.1f} V; initial-field change: {100 * eps_i * built_in / d_i / p:.2f} %")
print(f"Metal screening length: {metal_length * 1e9:.2f} nm; voltage drop: {p * metal_length / epsilon_0 * 1000:.1f} mV")
print(f"Interface-charge width (accumulated carriers, near full screening): {charge_width * 1e9:.2f} nm")
print(f"  equivalent added insulator at that stage: {100 * equivalent_width / d_i:.2f} %")
print(f"Activation energy: {activation / e:.1f} eV; sigma rise for 1 K: {100 * sigma_rise:.1f} %")
print(f"Assumed pyroelectric coefficient magnitude (probably several times too small): {pyro * 1e5:.1f} nC/(cm2 K)")
print(f"  polarization change for 1 K with this coefficient: {100 * pyro / p:.3f} %")
print(f"Ohmic law needs (necessary, not sufficient) mobile density well above: {mobile_density / 1e6:.2e} cm^-3")
print(f"  effective mobility well below: {mobility_limit * 1e4:.2e} cm2/Vs")
print("PASS")
```

Running it gives:

```
INPUTS (rough material values)
Polarization: 0.20 uC/cm2
Relative permittivities, ferroelectric / insulator: 10.0 / 3.9
Ferroelectric thickness: 200 um
Insulator thickness: 200 nm
Ferroelectric conductivity: 1.0e-14 S/cm
Temperature: 300 K
RESULTS
Thickness ratio d_f/d_i: 1000
Relative value of eps_f + eps_i*d_f/d_i: 3910.0
Same sum, absolute: 3.4620e-08 F/m
Initial ferroelectric field: -0.5777 kV/cm
Initial insulator field: 0.5777 MV/cm
Initial insulator voltage: 11.554 V
Initial outer-electrode charge magnitude: 0.1995 uC/cm2
Decay time: 3.4620e+04 s = 9.617 h
Bulk relaxation time eps_f/sigma: 88.54 s
Time to 1 percent of initial field: 44.29 h
Initial stored energy: 1.1554 uJ/cm2
Cell-model field at 1 tau: -0.2125 kV/cm
  interface charge: -0.1264 uC/cm2
Cell-model field at 3 tau: -0.0288 kV/cm
  interface charge: -0.1900 uC/cm2
Insulator 100 nm: field -0.2892 kV/cm, tau 19.209 h
Insulator 400 nm: field -1.1525 kV/cm, tau 4.821 h
Largest relative error in test history: 8.9e-16
NEGLECTED EFFECTS (rough scales)
Coercive field: 3 kV/cm; initial-field ratio: 0.193
Breakdown field: 10 MV/cm; initial-field ratio: 0.058
Insulator conductivity: 1.0e-19 S/cm; tau change: -0.99 %
Tunnel barrier: 3.0 eV; mass: 0.4 m_e
Fowler-Nordheim exponent: -389
Built-in voltage: 1.0 V; initial-field change: 8.63 %
Metal screening length: 0.05 nm; voltage drop: 11.3 mV
Interface-charge width (accumulated carriers, near full screening): 2.29 nm
  equivalent added insulator at that stage: 0.45 %
Activation energy: 1.0 eV; sigma rise for 1 K: 13.7 %
Assumed pyroelectric coefficient magnitude (probably several times too small): 0.1 nC/(cm2 K)
  polarization change for 1 K with this coefficient: 0.050 %
Ohmic law needs (necessary, not sufficient) mobile density well above: 1.60e+11 cm^-3
  effective mobility well below: 3.91e-07 cm2/Vs
PASS
```
